# Eutectic Melting and Vapour Delivery of Two Immiscible-Solid Precursors: verification in Python

```python
"""Eutectic of two precursors whose solids do not mix and whose liquid is ideal.
Result under test: T_E = 1/(1/Tm + R ln2/H), at mole fraction 1/2.
Tm: melting temperature (K), H: enthalpy of fusion (J/mol), R: gas constant,
x: mole fraction of A in the liquid. Gibbs energies are in J per mole of
mixture, measured from the pure solids at the same temperature.
The formula is compared with direct minimization of the Gibbs energy.
Vapour pressures, evaporation and neglected effects are tested as well.
"""
import math
import numpy as np
from scipy.constants import R, atm, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

Tm, H = 350.0, 15000.0
LN2 = math.log(2.0)


def fusion_gibbs(T, enthalpy=H, heat_capacity_step=0.0):
    """Integrate the entropy of fusion from T up to the melting point."""
    def entropy(t):
        return enthalpy / Tm + heat_capacity_step * math.log(t / Tm)
    return quad(entropy, T, Tm)[0]


def mixing_gibbs(x, T, W=0.0):
    ideal = R * T * (x * math.log(x) + (1 - x) * math.log(1 - x))
    return ideal + W * x * (1 - x)


def lowest_liquid(HA=H, HB=H, C=0.0, W=0.0, PdV=0.0):
    """Lowest T at which some liquid composition matches the solids."""
    def best(T):
        gA, gB = fusion_gibbs(T, HA, C), fusion_gibbs(T, HB, C)
        return minimize_scalar(
            lambda x: x * gA + (1 - x) * gB + mixing_gibbs(x, T, W) + PdV,
            bounds=(1e-6, 1 - 1e-6), method="bounded",
            options={"xatol": 1e-9})
    T = brentq(lambda t: best(t).fun, 250.0, 349.0, xtol=1e-9)
    return T, best(T).x


def liquidus_fraction(T, enthalpy=H):
    return math.exp(-enthalpy / R * (1 / T - 1 / Tm))


# Ideal mixing: arrangements gained by adding one A molecule
N, n = 20000, 6000
gain = math.log(math.comb(N + 1, n + 1)) - math.log(math.comb(N, n))
# the finite-size difference is of order 1/n
assert abs(gain + math.log(n / N)) < 2 / n

# Main result against minimization
TE = 1 / (1 / Tm + R * LN2 / H)
TE_min, xE_min = lowest_liquid()
assert abs(TE - TE_min) < 1e-5
assert abs(xE_min - 0.5) < 1e-5

# Liquidus at the source temperature against the tangent construction
T_source = 320.0
g_source = fusion_gibbs(T_source)


def tangent_at_pure_A(x, h=1e-5):
    slope = (mixing_gibbs(x + h, T_source)
             - mixing_gibbs(x - h, T_source)) / (2 * h)
    return g_source + mixing_gibbs(x, T_source) + (1 - x) * slope


x_max = liquidus_fraction(T_source)
x_tangent = brentq(tangent_at_pure_A, 0.5, 0.9)
assert abs(x_max - x_tangent) < 1e-6

# Linear freezing-point formula fails at this large depression
T_linear = Tm - R * Tm**2 * LN2 / H
assert TE_min - T_linear > 1.0

# Unequal enthalpies move the eutectic away from one half
HB_other = 20000.0
T_uneq = brentq(lambda t: liquidus_fraction(t)
                + liquidus_fraction(t, HB_other) - 1, 250, 349)
x_uneq = liquidus_fraction(T_uneq)
T_uneq_min, x_uneq_min = lowest_liquid(HB=HB_other)
assert abs(T_uneq - T_uneq_min) < 1e-5
assert abs(x_uneq - x_uneq_min) < 1e-5
assert abs(x_uneq_min - 0.5) > 0.01

# Vapour pressures (Torr); the liquid and its solid agree at Tm
H_vap = 60000.0
pA_ref, pB_ref = 1.0, 0.5


def liquid_pressure(T, p_ref):
    return p_ref * math.exp(-H_vap / R * (1 / T - 1 / Tm))


def solid_pressure(T, p_ref):
    change = quad(lambda t: (H_vap + H) / (R * t**2), Tm, T)[0]
    return p_ref * math.exp(change)


pA_E = 0.5 * liquid_pressure(TE, pA_ref)
pB_E = 0.5 * liquid_pressure(TE, pB_ref)
assert abs(pA_E / solid_pressure(TE, pA_ref) - 1) < 1e-8
assert abs(pB_E / solid_pressure(TE, pB_ref) - 1) < 1e-8

# Evaporation of an equimolar charge until solid B appears
pA_liq = liquid_pressure(T_source, pA_ref)
pB_liq = liquid_pressure(T_source, pB_ref)
volatility = pA_liq / pB_liq
ratio_end = (1 - x_max) / x_max
B_left = ratio_end ** (1 / (volatility - 1))
A_left = B_left ** volatility
delivered = 1 - 0.5 * (A_left + B_left)


def evaporation(t, amounts):
    flux = np.array([pA_liq, pB_liq]) * amounts / amounts.sum()
    return -flux / flux.sum()


def solid_B_appears(t, amounts):
    return amounts[1] / amounts.sum() - x_max


solid_B_appears.terminal = True
run = solve_ivp(evaporation, (0, 0.95), np.array([0.5, 0.5]),
                events=solid_B_appears, rtol=1e-9, atol=1e-11,
                max_step=0.01)
assert len(run.t_events[0]) == 1
assert abs(run.t_events[0][0] - delivered) < 1e-6

# Neglected effect: heat capacity step on melting
C = 50.0
T_C = brentq(lambda t: H * (1 - t / Tm)
             + C * (t - Tm - t * math.log(t / Tm)) - R * t * LN2, 250, 349)
assert abs(T_C - lowest_liquid(C=C)[0]) < 1e-5
assert T_C < TE

# Neglected effect: non-ideal liquid, both signs
W = 1000.0
T_W = {}
for sign in (1, -1):
    T_W[sign] = (H + sign * W / 4) / (H / Tm + R * LN2)
    T_check, x_check = lowest_liquid(W=sign * W)
    assert abs(T_W[sign] - T_check) < 1e-5
    assert abs(x_check - 0.5) < 1e-5
assert T_W[-1] < TE < T_W[1]

# Neglected effect: slight solubility in the solids
W_solid = 10400.0


def best_solid(T):
    return minimize_scalar(lambda s: mixing_gibbs(s, T, W_solid),
                           bounds=(1e-6, 0.2), method="bounded",
                           options={"xatol": 1e-10})


T_s_full = brentq(lambda t: fusion_gibbs(t) - R * t * LN2
                  - best_solid(t).fun, 280, 340)
s = best_solid(T_s_full).x
T_s = 1 / (1 / Tm + R * math.log(2 * (1 - s)) / H)
# the dilute formula drops terms of order s squared, worth about 0.1 K
assert abs(T_s - T_s_full) < 0.15
assert T_s_full - TE > 0.5

# Neglected effect: one atmosphere of carrier gas
dV = 20e-6
shift_P = TE * atm * dV / H
assert abs(lowest_liquid(PdV=atm * dV)[0] - TE - shift_P) < 1e-4

print(f"Melting temperature of each solid: {Tm:.1f} K")
print(f"Enthalpy of fusion: {H/1000:.1f} kJ/mol")
print(f"Gas constant: {R:.4f} J/(mol K)")
print(f"Entropy of fusion: {H/Tm:.2f} J/(mol K)")
print(f"1/Tm: {1/Tm:.6e} 1/K")
print(f"R ln2/H: {R*LN2/H:.6e} 1/K")
print(f"1/T_E: {1/TE:.6e} 1/K")
print(f"Eutectic temperature, formula: {TE:.2f} K")
print(f"Eutectic temperature, formula: {TE-zero_Celsius:.2f} deg C")
print(f"Eutectic temperature, minimization: {TE_min:.2f} K")
print(f"Eutectic mole fraction, minimization: {xE_min:.4f}")
print(f"Melting-point depression: {Tm-TE:.2f} K")
print(f"Fusion Gibbs energy at T_E: {fusion_gibbs(TE):.1f} J/mol")
print(f"RT ln2 at T_E: {R*TE*LN2:.1f} J/mol")
print(f"Eutectic from linear formula: {T_linear:.2f} K")
print(f"Unequal case, enthalpy of B: {HB_other/1000:.1f} kJ/mol")
print(f"Unequal case, eutectic temperature: {T_uneq:.2f} K")
print(f"Unequal case, mole fraction of A: {x_uneq:.4f}")
print(f"Enthalpy of vaporization: {H_vap/1000:.1f} kJ/mol")
print(f"Liquid A pressure at 350 K: {pA_ref:.2f} Torr")
print(f"Liquid B pressure at 350 K: {pB_ref:.2f} Torr")
print(f"Partial pressure of A at T_E: {pA_E:.4f} Torr")
print(f"Solid A pressure at T_E: {solid_pressure(TE, pA_ref):.4f} Torr")
print(f"Partial pressure of B at T_E: {pB_E:.4f} Torr")
print(f"Solid B pressure at T_E: {solid_pressure(TE, pB_ref):.4f} Torr")
print(f"Source temperature: {T_source:.1f} K")
print(f"Liquid window, lowest x: {1-x_max:.4f}")
print(f"Liquid window, highest x: {x_max:.4f}")
print(f"Pure liquid A pressure at source: {pA_liq:.4f} Torr")
print(f"Pure liquid B pressure at source: {pB_liq:.4f} Torr")
print(f"Initial partial pressure of A: {pA_liq/2:.4f} Torr")
print(f"Initial partial pressure of B: {pB_liq/2:.4f} Torr")
print(f"Initial total pressure: {(pA_liq+pB_liq)/2:.4f} Torr")
print(f"Relative volatility A/B: {volatility:.3f}")
print(f"Fraction of A left when solid B appears: {A_left:.4f}")
print(f"Fraction of B left when solid B appears: {B_left:.4f}")
print(f"Fraction of charge delivered by then: {delivered:.4f}")
print(f"Heat capacity step: {C:.1f} J/(mol K)")
print(f"Eutectic with heat capacity step: {T_C:.2f} K")
print(f"Shift from heat capacity step: {T_C-TE:.2f} K")
print(f"Liquid interaction W: +/-{W/1000:.1f} kJ/mol")
print(f"Eutectic with positive W: {T_W[1]:.2f} K")
print(f"Eutectic with negative W: {T_W[-1]:.2f} K")
print(f"Shift from positive W: {T_W[1]-TE:.2f} K")
print(f"Solid interaction energy: {W_solid/1000:.1f} kJ/mol")
print(f"Solid solubility s: {s:.4f}")
print(f"Eutectic with solubility, dilute formula: {T_s:.2f} K")
print(f"Eutectic with solubility, full model: {T_s_full:.2f} K")
print(f"Shift from solubility, full model: {T_s_full-TE:.2f} K")
print(f"Volume change on melting: {dV*1e6:.1f} cm3/mol")
print(f"Shift from one atmosphere: {shift_P:.3f} K")
print("PASS")
```

Printed output:

```
Melting temperature of each solid: 350.0 K
Enthalpy of fusion: 15.0 kJ/mol
Gas constant: 8.3145 J/(mol K)
Entropy of fusion: 42.86 J/(mol K)
1/Tm: 2.857143e-03 1/K
R ln2/H: 3.842098e-04 1/K
1/T_E: 3.241353e-03 1/K
Eutectic temperature, formula: 308.51 K
Eutectic temperature, formula: 35.36 deg C
Eutectic temperature, minimization: 308.51 K
Eutectic mole fraction, minimization: 0.5000
Melting-point depression: 41.49 K
Fusion Gibbs energy at T_E: 1778.0 J/mol
RT ln2 at T_E: 1778.0 J/mol
Eutectic from linear formula: 302.93 K
Unequal case, enthalpy of B: 20.0 kJ/mol
Unequal case, eutectic temperature: 313.60 K
Unequal case, mole fraction of A: 0.5497
Enthalpy of vaporization: 60.0 kJ/mol
Liquid A pressure at 350 K: 1.00 Torr
Liquid B pressure at 350 K: 0.50 Torr
Partial pressure of A at T_E: 0.0312 Torr
Solid A pressure at T_E: 0.0313 Torr
Partial pressure of B at T_E: 0.0156 Torr
Solid B pressure at T_E: 0.0156 Torr
Source temperature: 320.0 K
Liquid window, lowest x: 0.3832
Liquid window, highest x: 0.6168
Pure liquid A pressure at source: 0.1447 Torr
Pure liquid B pressure at source: 0.0724 Torr
Initial partial pressure of A: 0.0724 Torr
Initial partial pressure of B: 0.0362 Torr
Initial total pressure: 0.1085 Torr
Relative volatility A/B: 2.000
Fraction of A left when solid B appears: 0.3860
Fraction of B left when solid B appears: 0.6213
Fraction of charge delivered by then: 0.4963
Heat capacity step: 50.0 J/(mol K)
Eutectic with heat capacity step: 305.47 K
Shift from heat capacity step: -3.05 K
Liquid interaction W: +/-1.0 kJ/mol
Eutectic with positive W: 313.66 K
Eutectic with negative W: 303.37 K
Shift from positive W: 5.14 K
Solid interaction energy: 10.4 kJ/mol
Solid solubility s: 0.0203
Eutectic with solubility, dilute formula: 309.60 K
Eutectic with solubility, full model: 309.51 K
Shift from solubility, full model: 1.00 K
Volume change on melting: 20.0 cm3/mol
Shift from one atmosphere: 0.042 K
PASS
```
